# Why normal polarisation heals faster than tangential polarisation in soft-mode films

**Question.** A surface suppresses the polarisation of a paraelectric soft-mode film. Why does a component normal to the film recover within about one atomic layer once its depolarising field is included, while a tangential component needs the longer soft-mode correlation length?

**Answer.** Recovery is a contest between two costs. Changing the polarisation abruptly costs gradient energy. Keeping it away from its bulk value costs local energy. A large local stiffness forces a quick recovery, and a small one allows a slow recovery. A soft mode is soft for tangential polarisation. For normal polarisation, every departure from the bulk value also creates an electric field that opposes it, and this electrostatic stiffness does not soften with the mode.

## The contest at a surface

Let $z$ be the depth below the surface and $P(z)$ one component of the soft-mode polarisation, uniform in the film plane. Electrons and the harder polar modes are represented by a background permittivity $\epsilon_b$, so that

$$D=\epsilon_bE+P .$$

Here $\epsilon_b$ and the static permittivity $\epsilon_s$ are absolute permittivities; relative values are obtained by dividing by $\epsilon_0$. In mean-field theory the energy per area in a given field $E$ is

$$\mathcal F=\int\left[\frac{\alpha}{2}P^2+\frac{\beta}{4}P^4+\frac g2\left(\frac{dP}{dz}\right)^2-EP\right]dz ,$$

with $\alpha>0$ in the paraelectric state. Vary $P$ by $\delta P$. The gradient term gives $\int gP'\,\delta P'\,dz$, which becomes $-\int gP''\,\delta P\,dz$ inside the film after integration by parts. Setting the coefficient of $\delta P$ to zero gives

$$\alpha P+\beta P^3-gP''=E. \tag{1}$$

For small signals the cubic term is dropped. In a uniform bulk $P=E/\alpha$, so $D=(\epsilon_b+1/\alpha)E$ and

$$\epsilon_s=\epsilon_b+\frac1\alpha .$$

A high permittivity therefore means a small $\alpha$. What remains is to find $E$ near the surface, and here the two orientations part.

## Tangential polarisation: no charge, no extra stiffness

Let $P$ point along $x$ and vary with $z$. Its bound charge density is $-\partial P_x/\partial x=0$. The static field has no curl, so $\partial E_x/\partial z=\partial E_z/\partial x=0$, and $E_x$ has the same value at every depth. Write $P=P_b+u$, with $P_b=E_x/\alpha$ the bulk value. Subtracting the bulk equation from the linear form of (1) removes the field:

$$\alpha u-gu''=0 .$$

The solution that vanishes deep in the film is $u\propto e^{-z/\xi_t}$, with

$$\xi_t=\sqrt{\frac g\alpha}. \tag{2}$$

This is the soft-mode correlation length. A modulation of wave number $q$ has stiffness $\alpha+gq^2=\alpha(1+\xi_t^2q^2)$, so $\xi_t$ is the distance over which the static response is correlated. It grows as the mode softens.

## Normal polarisation: the deficit makes its own field

Now let $P$ point along $z$. Its variation carries bound charge $-dP/dz$. Without free charge in the film, Gauss's law gives $dD/dz=0$, so $D$ is uniform and

$$E(z)=\frac{D-P(z)}{\epsilon_b}. \tag{3}$$

Where $P$ falls below its bulk value, $E$ rises above its bulk value and pushes $P$ back up. Although the Coulomb force has long range, its effect here is local: the field at depth $z$ depends on the polarisation at that depth and on one constant. Inserting (3) in the linear form of (1) gives

$$\left(\alpha+\frac1{\epsilon_b}\right)P-gP''=\frac D{\epsilon_b}.$$

With $P=P_b+u$ the constant source again drops out, and the deficit decays with

$$\xi_n=\sqrt{\frac g{\alpha+1/\epsilon_b}}. \tag{4}$$

Since $\alpha+1/\epsilon_b=\alpha(\epsilon_b+1/\alpha)/\epsilon_b=\alpha\epsilon_s/\epsilon_b$, the two lengths are related by

$$\frac{\xi_t}{\xi_n}=\sqrt{\frac{\epsilon_s}{\epsilon_b}}, \tag{5}$$

if $g$ is the same for both orientations. When $\alpha\to0$, $\xi_t$ diverges but $\xi_n$ tends to the finite value $\sqrt{g\epsilon_b}$. In a hard dielectric with $\epsilon_s\approx\epsilon_b$, the contrast disappears.

The same stiffnesses appear in the lattice vibrations. Suppose that the background follows the motion without delay. With inertia $\mu$ and no driving field, a uniform transverse oscillation obeys $\mu\ddot P=-\alpha P$. A longitudinal one has $D=0$, hence $E=-P/\epsilon_b$ and $\mu\ddot P=-(\alpha+1/\epsilon_b)P$. Thus $\omega_{LO}/\omega_{TO}=\sqrt{\epsilon_s/\epsilon_b}=\xi_t/\xi_n$. The tangential deficit heals with the stiffness of the soft transverse mode, the normal deficit with that of the hard longitudinal mode. In SrTiO$_3$ other polar modes lie below this longitudinal frequency and cannot follow it, so the frequency ratio is only a guide there. The static lengths are unaffected.

## Why electrodes do not remove the effect

Shorted electrodes can cancel the average depolarising field. Setting the voltage to zero in (3) gives

$$0=\int_0^L\frac{D-P}{\epsilon_b}\,dz\quad\Rightarrow\quad D=\bar P,\qquad E(z)=\frac{\bar P-P(z)}{\epsilon_b},$$

where $L$ is the film thickness and $\bar P$ the average polarisation. The electrodes supply one uniform field. They cannot match a polarisation that varies with depth, so the stiffness $1/\epsilon_b$ against that variation survives, and with it $\xi_n$.

Lateral uniformity is essential. If the suppression is patchy, a change of $P_z$ with depth can be compensated by in-plane changes of $P_x$ and $P_y$, leaving no net bound charge. Such a pattern can use the soft stiffness $\alpha$, and (4) no longer describes all of its decay. For patches of lateral period $\Lambda$ the slowest part is a stray field that decays over $\Lambda/2\pi$. With the parameters used below and a metal on the surface of a thick film, it carries about half of the surface variation of $P_z$ at $\Lambda=25$ nm and a fifth at 100 nm.

## The same result seen from atomic planes

Consider a simple cubic lattice of point dipoles $p$ with spacing $a$. A laterally uniform sheet of dipoles has no field outside itself. A plane of discrete dipoles adds lateral ripples, whose longest wavelength is $a$ and which decay as $e^{-2\pi z/a}$. The next plane therefore feels only a few per cent of the field felt within the plane itself.

Direct summation, with a continuum remainder for distant dipoles, gives the following fields in units of $p/(4\pi\epsilon_0a^3)$:

- at a dipole in its own plane: $-9.034$ for normal and $4.517$ for tangential dipoles;
- at a site in the next plane: $0.327$ and $-0.164$.

The own-plane difference, normal minus tangential, is $-13.550$. The neighbouring planes on both sides reduce its magnitude, and the total is $-12.566$, which is $-4\pi$ to the digits shown. Since $P=p/a^3$, this is a field difference of $-P/\epsilon_0$; the background screens it to $-P/\epsilon_b$. The own plane supplies 1.078 times the total. The penalty for normal polarisation thus arises mainly within one atomic plane, which is why it can act on that scale. A perovskite has several ions per cell, so these sums illustrate the locality and are not a calculation of its local fields.

## Numbers for a gate film

Take a film of thickness $L=15.6$ nm and lattice spacing $a=0.39$ nm, with rough SrTiO$_3$-like parameters: $g=1.0\times10^{-10}$ J m$^3$/C$^2$, $\epsilon_b/\epsilon_0=5$, and a Curie–Weiss stiffness

$$\alpha=\frac{T-T_0}{\epsilon_0C},\qquad C=80\,000\ \text{K},\quad T_0=35\ \text{K}.$$

At 300 K this gives $\alpha=3.74\times10^8$ m/F and $\epsilon_s/\epsilon_0=307$. The electrostatic stiffness is $1/\epsilon_b=2.26\times10^{10}$ m/F, about 60 times larger. Hence

$$\xi_t=\sqrt{\frac{1.0\times10^{-10}}{3.74\times10^8}}\ \text{m}=0.517\ \text{nm},$$

$$\xi_n=\sqrt{\frac{1.0\times10^{-10}}{2.30\times10^{10}}}\ \text{m}=0.066\ \text{nm}.$$

Their ratio is 7.8. A finite-difference solution that sums the fields of all bound-charge sheets, without assuming (3), gives the same lengths to these digits. With the electrodes shorted and one surface held polarised, it again gives 0.066 nm.

Temperature separates the mechanisms. Between 400 K and 80 K, $\xi_t$ grows from 0.44 to about 1.3 nm, while $\xi_n$ stays near 0.066 nm. At room temperature the "long" length is itself little more than one cell; it becomes long as the mode softens.

## What a length below the lattice spacing means

A decay length of 0.066 nm cannot be a resolved profile in a crystal with 0.39 nm cells. It signals that the continuum has been pushed too far. Replace it by layers $P_j$ coupled to their nearest neighbours, and let $A$ be the local stiffness: $\alpha$ for tangential and $\alpha+1/\epsilon_b$ for normal polarisation. The deficit $u_j$ obeys

$$Au_j-\frac g{a^2}(u_{j+1}-2u_j+u_{j-1})=0 .$$

Insert $u_j\propto e^{-\kappa aj}$, divide by $u_j$, and use $\xi^2=g/A$:

$$\frac{a^2}{\xi^2}=e^{\kappa a}+e^{-\kappa a}-2
\quad\Rightarrow\quad
\cosh\kappa a=1+\frac{a^2}{2\xi^2}. \tag{6}$$

For $\xi\gg a$ this returns $\kappa=1/\xi$. At 300 K the decay lengths $1/\kappa$ are 0.53 nm for tangential and 0.11 nm for normal polarisation. If the surface plane is clamped at $P=0$, the missing fraction one cell away is 48% for tangential and 2.7% for normal polarisation. Two cells away it is 23% and 0.07%. In this model, normal healing is complete to within a few per cent after one cell. The precise percentage depends on the coupling between planes. The next-plane dipole field found above, screened by $\epsilon_b$, is itself $0.9\,g/a^2$ for normal and $-0.45\,g/a^2$ for tangential dipoles. Including it makes the normal gradient coefficient about 2.4 to 3.5 times the tangential one and raises the normal deficit one cell away to 5–6%.

## Fast healing can still cost more capacitance

A short healing length does not imply a small electrical effect. For normal polarisation the layers are in series. With $P=0$ at both surfaces, the continuum solution is

$$P=P_b\left[1-\frac{\cosh[(z-L/2)/\xi_n]}{\cosh(L/2\xi_n)}\right],\qquad
P_b=D\left(1-\frac{\epsilon_b}{\epsilon_s}\right).$$

The value of $P_b$ follows from $D=\epsilon_bE_b+P_b$ with bulk field $E_b=D/\epsilon_s$. The voltage is the bulk part plus the part due to the deficit:

$$V=\frac{DL}{\epsilon_s}+\frac{1}{\epsilon_b}\int_0^L(P_b-P)\,dz .$$

The integral equals $2\xi_nP_b\tanh(L/2\xi_n)$. Defining $\epsilon_{\rm eff}=DL/V$ gives

$$\frac L{\epsilon_{\rm eff}}=\frac L{\epsilon_s}+2\xi_n\tanh\!\frac L{2\xi_n}\left(\frac1{\epsilon_b}-\frac1{\epsilon_s}\right). \tag{7}$$

The hyperbolic tangent is practically one here. In relative permittivities the right side is

$$\frac{15.6}{307}+2(0.066)\left(\frac15-\frac1{307}\right)=0.0508+0.0260=0.0768\ \text{nm},$$

so the relative film permittivity is 203 instead of 307. Multiplying 0.0768 nm by 3.9, the relative permittivity taken for SiO$_2$, gives an equivalent oxide thickness of 0.30 nm, against 0.20 nm without suppression.

The layer model makes the loss larger. Each clamped end plane owns half a cell, so with $r=e^{-\kappa a}$ the summed deficit length per surface is

$$a\left(\frac12+r+r^2+\cdots\right)=\frac a2\,\frac{1+r}{1-r}=\frac a2\coth\frac{\kappa a}2=0.206\ \text{nm}.$$

This replaces $\xi_n$ in (7). The permittivity falls to 118 and the equivalent oxide thickness rises to 0.51 nm. Of the 0.206 nm, 0.195 nm is the half cell assigned to the clamped plane and only 0.011 nm is the healing tail, so this value is set mainly by where the electrode is placed: a quarter cell gives 167.

Tangential polarisation, measured by a field in the film plane, adds in parallel. Averaging the corresponding profile gives

$$\epsilon_{\rm avg}=\epsilon_b+(\epsilon_s-\epsilon_b)\left[1-\frac{2\xi_t}L\tanh\frac L{2\xi_t}\right],$$

or 287 in relative units. The longer-lived deficit costs less because it removes a few poorly polarised layers from an average. The normal deficit places low-permittivity layers in the path of the full displacement.

At a mean normal field of 0.1 MV/cm (0.156 V across the film), the continuum field is 4.1 MV/cm at the surface and 0.066 MV/cm in the middle. The layer model gives 2.4 MV/cm at the surface. The extra voltage per surface is 0.026 V in the continuum and 0.048 V in the layer model. The surface field is large but acts over a subatomic or half-cell distance, so a bulk breakdown field cannot be applied to it directly.

## Incomplete suppression, bias and other limits

A surface need not force $P$ to zero. Describe it by an extrapolation length $\lambda$, through $P(0)=\lambda P'(0)$. For $P=P_b-[P_b-P(0)]e^{-z/\xi}$ the surface slope is $[P_b-P(0)]/\xi$, so

$$\frac{P(0)}{P_b}=\frac\lambda{\lambda+\xi}.$$

With $\lambda=0.4$ nm for both orientations, the surface keeps 44% of the tangential bulk value but 86% of the normal one. The electrostatic stiffness both shortens the normal deficit and makes it shallower.

Bias changes the local stiffness. Linearising (1) about a bulk value $P_b$ replaces $\alpha$ by $\alpha+3\beta P_b^2$ in (2) and (4), for the tail of the deficit. With $\beta=8\times10^9$ J m$^5$/C$^4$, a bulk field of 1 MV/cm gives $P_b=16.7$ µC/cm$^2$. It shortens $\xi_t$ from 0.52 to 0.31 nm, but $\xi_n$ from 0.066 to 0.065 nm. For a normal component clamped at the surface, the continuum surface field would then be about 39 MV/cm, so this case shows the size of the stiffening and is not a suggested working bias. At 0.1 MV/cm, $\xi_t$ is 0.51 nm, a change of about 2%.

Unequal gradient coefficients multiply (5) by $\sqrt{g_t/g_n}$. The normal coefficient would have to be 61 times the tangential one to equalise the lengths; a factor of five raises $\xi_n$ to 0.15 nm. The relative background permittivity of 5 used here is close to the electronic part alone in SrTiO$_3$. Including the harder polar modes roughly doubles it, and a value of 10 gives $\xi_n=0.093$ nm, still well below one cell. The clamped-film permittivities then rise from 203 to 230 in the continuum and from 118 to 170 in the layer model.

Mobile carriers make $D$ non-uniform. For weak, non-degenerate screening their charge density is $-\epsilon_b\phi/\lambda_b^2$, where $\phi$ is the potential, $\lambda_b^2=\epsilon_bk_BT/(ne^2)$ and $n$ is the carrier density. Combining Gauss's law with (1) for modes $e^{-\kappa z}$ gives

$$(\alpha-g\kappa^2)\,\epsilon_b\left(\kappa^2-\lambda_b^{-2}\right)+\kappa^2=0 .$$

For $n=10^{18}$ cm$^{-3}$ at 300 K, one root keeps the length 0.066 nm and the other is a Debye tail of 21 nm. In a half-space with $D=0$ and a polarisation imposed at its surface, the tail in $P$ has $6\times10^{-4}$ of the amplitude of the fast part; being about 300 times longer, it carries 19% as much integrated polarisation. The linear form needs $e\phi\ll k_BT$, which the biased film above does not meet, since 0.156 V is about $6k_BT/e$. The tail is longer than this film, so the figure is an estimate of size, not a film profile.

## Beside a real gate stack

A relative permittivity near 300 is a fair rough value for bulk SrTiO$_3$ at room temperature. The gradient coefficient and background are less certain, and thin films can have lower permittivity through strain and defects. Complete suppression at an ideal surface is a further strong assumption. With $\lambda=0.4$ nm, the normal deficit is 14% of the clamped one, and the surface term in (7) falls from 0.0260 to about 0.004 nm. The continuum permittivity is then about 286, compared with 203 for clamped surfaces and 118 for clamped atomic planes. The capacitance therefore depends strongly on the surface condition, even though the healing distance stays near one cell or less. The electrodes are also taken as ideal. Field penetration into a real metal adds another series term: an effective screening length (the actual length divided by the metal's relative background permittivity) of 0.01 nm in each electrode would add 0.02 nm to the right side of (7), comparable with the clamped surface term. Leakage through the film is not treated. On silicon, an SiO$_2$ interlayer would add its own thickness directly to the equivalent oxide thickness; 0.5 nm of it would match the entire layer-model value found here.
